# Covariance of weighted least-squares parameters and the Cramer-Rao bound: a program that tests the result

```python
"""Local covariance of weighted least squares and the Cramer-Rao bound.

Result under test: for data y = f(theta) + noise, noise covariance Sigma,
Jacobian J and weight matrix W, the fitted parameters have to leading order
    C_W = A Sigma A^T,   A = (J^T W J)^-1 J^T W,
which for W = Sigma^-1 becomes C = (J^T Sigma^-1 J)^-1. For Gaussian noise
with parameter-independent Sigma this is the inverse Fisher information.
Example: theta = (film thickness d in nm, film index n), and f is the
normal-incidence reflectance of a lossless film on a lossless, semi-infinite
substrate (no reflection from its back face).
"""
import numpy as np
from scipy.optimize import least_squares
from scipy.integrate import quad

D_TRUE, N_TRUE, N_SUB = 500.0, 1.5, 3.5
TRUE = np.array([D_TRUE, N_TRUE])
WL = np.linspace(400.0, 800.0, 41)
M = len(WL)
SIG, OFF = 0.002, 0.002      # independent noise, common offset (rms)
STEP = np.array([1e-3, 3e-6])


def reflectance(theta, wl=WL):
    """Transfer-matrix reflectance; theta has shape (..., 2)."""
    theta = np.asarray(theta, dtype=float)
    d, n = theta[..., 0:1], theta[..., 1:2]
    beta = 2 * np.pi * n * d / wl
    c, s = np.cos(beta), np.sin(beta)
    e_field = c + 1j * s * N_SUB / n
    h_field = N_SUB * c + 1j * n * s
    return np.abs((e_field - h_field) / (e_field + h_field))**2


def jacobian(d, n):
    """Closed-form derivatives of the two-interface reflectance formula."""
    a, b = (1 - n) / (1 + n), (n - N_SUB) / (n + N_SUB)
    da, db = -2 / (1 + n)**2, 2 * N_SUB / (n + N_SUB)**2
    phi = 4 * np.pi * n * d / WL
    p = 2 * a * b * np.cos(phi)
    num, den = a**2 + b**2 + p, 1 + a**2 * b**2 + p
    p_d = -2 * a * b * np.sin(phi) * 4 * np.pi * n / WL
    p_n = (2 * (da * b + a * db) * np.cos(phi)
           - 2 * a * b * np.sin(phi) * 4 * np.pi * d / WL)
    num_n = 2 * a * da + 2 * b * db + p_n
    den_n = 2 * a * b * (da * b + a * db) + p_n
    return np.column_stack([p_d * (den - num) / den**2,
                            (num_n * den - num * den_n) / den**2])


def fit(y, weight, iterations=12):
    """Nonlinear weighted fits of many data sets, local minimum near TRUE."""
    theta = np.tile(TRUE, (len(y), 1))
    for _ in range(iterations):
        slopes = []
        for k in range(2):
            shift = np.zeros(2)
            shift[k] = STEP[k]
            slopes.append((reflectance(theta + shift)
                           - reflectance(theta - shift)) / (2 * STEP[k]))
        jt = np.stack(slopes, axis=1)
        jw = jt @ weight
        rhs = jw @ (y - reflectance(theta))[..., None]
        theta = theta + np.linalg.solve(jw @ jt.transpose(0, 2, 1), rhs)[..., 0]
    return theta


# Jacobian: closed form against differences of the transfer-matrix model
J = jacobian(*TRUE)
for k in range(2):
    shift = np.eye(2)[k] * STEP[k]
    numeric = (reflectance(TRUE + shift) - reflectance(TRUE - shift)) / (2 * STEP[k])
    assert np.max(np.abs(numeric - J[:, k])) < 1e-6 * np.max(np.abs(J[:, k]))

# Covariances for optimal weights and for uniform weights
ones = np.ones(M)
Sigma = SIG**2 * np.eye(M) + OFF**2 * np.outer(ones, ones)
W_opt = np.linalg.inv(Sigma)
W_uni = np.eye(M) / (SIG**2 + OFF**2)
F = J.T @ W_opt @ J
C = np.linalg.inv(F)


def gain(weight):
    return np.linalg.solve(J.T @ weight @ J, J.T @ weight)


C_uni = gain(W_uni) @ Sigma @ gain(W_uni).T
C_naive = np.linalg.inv(J.T @ W_uni @ J)
sd, sd_uni, sd_naive = [np.sqrt(np.diag(x)) for x in (C, C_uni, C_naive)]

# Explicit forms for independent noise plus a common offset
JJ, u = J.T @ J, J.T @ ones
g = np.linalg.solve(JJ, u)
F_explicit = (JJ - OFF**2 * np.outer(u, u) / (SIG**2 + M * OFF**2)) / SIG**2
C_uni_explicit = SIG**2 * np.linalg.inv(JJ) + OFF**2 * np.outer(g, g)
assert np.allclose(F_explicit, F, rtol=1e-8)
assert np.allclose(C_uni_explicit, C_uni, rtol=1e-8)

# First-order response of the actual nonlinear minimiser to each channel
y0 = reflectance(TRUE)
t = 1e-4
for weight in (W_opt, W_uni):
    response = (fit(y0 + t * np.eye(M), weight)
                - fit(y0 - t * np.eye(M), weight)).T / (2 * t)
    A = gain(weight)
    error = np.max(np.abs(response - A), axis=1) / np.max(np.abs(A), axis=1)
    assert np.max(error) < 1e-5

# No positive definite weight matrix beats the inverse noise covariance
rng = np.random.default_rng(12)
for _ in range(20):
    root = rng.normal(size=(M, M))
    A = gain(root @ root.T + 0.1 * np.eye(M))
    assert np.min(np.linalg.eigvals(F @ A @ Sigma @ A.T).real) > 1 - 1e-7
assert np.min(np.linalg.eigvals(F @ C_uni).real) > 1 - 1e-7

# Second-order bias: formula against curvature of the nonlinear minimiser
hess = np.empty((M, 2, 2))
for k, h in enumerate((1e-2, 1e-4)):
    shift = np.eye(2)[k] * h
    hess[:, :, k] = (jacobian(*(TRUE + shift)) - jacobian(*(TRUE - shift))) / (2 * h)
bias = -0.5 * C @ J.T @ W_opt @ np.einsum('ab,iba->i', C, hess)
L = np.linalg.cholesky(Sigma)
t = 0.3
bias_numeric = np.sum(fit(y0 + t * L.T, W_opt) + fit(y0 - t * L.T, W_opt)
                      - 2 * TRUE, axis=0) / (2 * t**2)
assert np.max(np.abs(bias_numeric - bias) / sd) < 5e-3 * np.max(np.abs(bias) / sd)

# Fisher information from the score, by quadrature over two correlated channels
z, w = np.polynomial.hermite_e.hermegauss(12)
w = w / w.sum()
pair = np.array([10, 23])
S2 = Sigma[np.ix_(pair, pair)]
grid = np.array([(a, b) for a in z for b in z])
grid_w = np.array([a * b for a in w for b in w])
samples = reflectance(TRUE, WL[pair]) + grid @ np.linalg.cholesky(S2).T


def log_density(theta):
    r = samples - reflectance(theta, WL[pair])
    return -0.5 * np.sum(r * np.linalg.solve(S2, r.T).T, axis=1)


score = np.column_stack([(log_density(TRUE + np.eye(2)[k] * STEP[k])
                          - log_density(TRUE - np.eye(2)[k] * STEP[k]))
                         / (2 * STEP[k]) for k in range(2)])
F2_quad = score.T @ (grid_w[:, None] * score)
F2 = J[pair].T @ np.linalg.solve(S2, J[pair])
scale = np.sqrt(np.diag(F2))
assert np.max(np.abs(F2_quad - F2) / np.outer(scale, scale)) < 1e-5
assert np.max(np.abs(grid_w @ score) / scale) < 1e-5

# Repeated simulated experiments with the full nonlinear fit. Noise comes in
# pairs of opposite sign, so odd powers of the noise scale cancel exactly.
N_PAIR = 10000
half = rng.normal(size=(N_PAIR, M)) @ L.T
noise = np.vstack([half, -half])


def simulate(weight, noise_scale):
    parts = np.array_split(y0 + noise_scale * noise, 40)
    return np.concatenate([fit(part, weight, 6) for part in parts])


def deviation(reference, covariance):
    """Largest relative variance difference over all parameter directions."""
    x = np.linalg.eigvals(np.linalg.solve(reference, covariance)).real - 1
    return x[np.argmax(np.abs(x))]


fits = simulate(W_opt, 1.0)
C_sim = np.cov(fits.T)
uni_fits = {s: simulate(W_uni, s) for s in (1.0, 0.4, 0.2)}
uni_cov = {s: np.cov(x.T) / s**2 for s, x in uni_fits.items()}
# sampling error of a variance is sqrt(2/N_PAIR), about 1.4 percent
dev_opt = deviation(C, C_sim)
dev_uni = {s: deviation(C_uni, x) for s, x in uni_cov.items()}
assert abs(dev_opt) < 0.06
assert abs(dev_uni[0.2]) < 0.06
# excess over the linear response to the same noise: quadratic in its scale
C_lin = np.cov(gain(W_uni) @ noise.T)
excess = {s: deviation(C_lin, x) for s, x in uni_cov.items()}
assert 3.5 < excess[0.4] / excess[0.2] < 4.5
# the same fits described by optical thickness n*d and index n
T = np.array([[N_TRUE, D_TRUE], [0.0, 1.0]])
full = uni_fits[1.0]
optical = np.column_stack([full[:, 0] * full[:, 1], full[:, 1]])
excess_optical = deviation(T @ C_lin @ T.T, np.cov(optical.T))

check = least_squares(lambda x: np.linalg.solve(L, y0 + noise[0] - reflectance(x)),
                      TRUE + [5.0, 0.02], x_scale=[1.0, 0.01],
                      xtol=1e-12, ftol=1e-12, gtol=1e-12)
assert np.max(np.abs(check.x - fits[0]) / sd) < 1e-3

# Effect of not knowing the index
rho = C[0, 1] / (sd[0] * sd[1])
sd_known = 1 / np.sqrt(F[0, 0])
assert abs(sd[0] - sd_known / np.sqrt(1 - rho**2)) < 1e-7 * sd[0]

# One logarithmic channel, f = ln(theta), theta = 1: estimator is exp(y)
z, w = np.polynomial.hermite_e.hermegauss(40)
w = w / w.sum()
log_rows = []
for s in (0.3, 0.03):
    y = s * z
    estimate = np.exp(y)
    mean = w @ estimate
    variance = w @ (estimate - mean)**2
    h = 1e-5
    sc = (-(y - np.log(1 + h))**2 + (y - np.log(1 - h))**2) / (4 * h * s**2)
    inv_fisher = 1 / (w @ sc**2)
    slope = (w @ np.exp(np.log(1 + h) + s * z)
             - w @ np.exp(np.log(1 - h) + s * z)) / (2 * h)
    assert abs(w @ (estimate * sc) - slope) < 1e-6
    assert abs(inv_fisher / s**2 - 1) < 1e-6
    assert abs(variance / (np.exp(s**2) * np.expm1(s**2)) - 1) < 1e-8
    assert abs((mean - 1) / (0.5 * s**2) - 1) < s**2
    biased_bound = slope**2 * inv_fisher
    assert variance > biased_bound > inv_fisher
    log_rows.append((s, mean - 1, variance, inv_fisher, biased_bound))

# Noise level that depends on the parameter: mean theta, deviation a*theta
a, h = 0.3, 1e-5
y = 1 + a * z


def log_density_scaled(theta):
    return -0.5 * ((y - theta) / (a * theta))**2 - np.log(a * theta)


sc = (log_density_scaled(1 + h) - log_density_scaled(1 - h)) / (2 * h)
fisher_scaled = w @ sc**2
assert abs(fisher_scaled / ((1 + 2 * a**2) / a**2) - 1) < 1e-6


# Logistic noise: least-squares variance relative to the Cramer-Rao bound
def logistic(x):
    return 0.25 / np.cosh(x / 2)**2


def score_squared(x):
    slope_log = (np.log(logistic(x + 1e-4)) - np.log(logistic(x - 1e-4))) / 2e-4
    return logistic(x) * slope_log**2


logistic_ratio = (quad(lambda x: x**2 * logistic(x), -50, 50, points=[0])[0]
                  * quad(score_squared, -50, 50, points=[0])[0])
assert abs(logistic_ratio - np.pi**2 / 9) < 1e-6

print(f"film thickness {D_TRUE:.1f} nm, film index {N_TRUE}, substrate {N_SUB}")
print(f"channels {M}, wavelengths {WL[0]:.0f} to {WL[-1]:.0f} nm")
print(f"independent noise rms {SIG}, common offset rms {OFF} (reflectance)")
for i in (0, 10, 20, 30, 40):
    print(f"{WL[i]:.0f} nm: R {y0[i]:.5f}, dR/dd {J[i, 0]:.6f} /nm, dR/dn {J[i, 1]:.5f}")
print(f"J^T J: dd {JJ[0, 0]:.8e} /nm^2, dn {JJ[0, 1]:.8e} /nm, nn {JJ[1, 1]:.8e}")
print(f"u = J^T 1: d {u[0]:.8e} /nm, n {u[1]:.8e}")
print(f"Fisher: dd {F[0, 0]:.6f} /nm^2, dn {F[0, 1]:.4f} /nm, nn {F[1, 1]:.2f}")
print(f"C optimal: dd {C[0, 0]:.6e} nm^2, dn {C[0, 1]:.6e} nm, nn {C[1, 1]:.6e}")
print(f"optimal weights: sd thickness {sd[0]:.5f} nm, sd index {sd[1]:.4e}")
print(f"optimal weights: correlation {rho:.5f}")
print(f"sd thickness if index known {sd_known:.5f} nm, ratio {sd[0] / sd_known:.3f}")
print(f"offset response g: thickness {g[0]:.4f} nm, index {g[1]:.5f} per unit R")
print(f"uniform weights, true: sd thickness {sd_uni[0]:.5f} nm, index {sd_uni[1]:.4e}")
print(f"uniform weights, naive: sd thickness {sd_naive[0]:.5f} nm, index {sd_naive[1]:.4e}")
print(f"simulated experiments {len(noise)}, in pairs of opposite noise")
sim, sim_uni = np.sqrt(np.diag(C_sim)), np.sqrt(np.diag(uni_cov[1.0]))
print(f"simulated, optimal: sd thickness {sim[0]:.4f} nm, index {sim[1]:.3e}")
print(f"simulated, uniform: sd thickness {sim_uni[0]:.4f} nm, index {sim_uni[1]:.3e}")
print(f"largest variance deviation from C, optimal, full noise: {dev_opt:.4f}")
for s in (1.0, 0.4, 0.2):
    print(f"uniform, noise scale {s}: deviation from C_W {dev_uni[s]:.4f}, "
          f"excess over linear response {excess[s]:.5f}")
print(f"uniform, full noise, coordinates (n*d, n): excess {excess_optical:.5f}")
print(f"first simulated fit: thickness {fits[0, 0]:.3f} nm, index {fits[0, 1]:.5f}")
print(f"second-order bias: thickness {bias[0]:.3e} nm, index {bias[1]:.3e}")
print(f"bias from minimiser: thickness {bias_numeric[0]:.3e} nm, index {bias_numeric[1]:.3e}")
for s, b, v, f_inv, bb in log_rows:
    print(f"log channel, noise {s}: bias {b:.6f}, variance {v:.6e}")
    print(f"  inverse Fisher {f_inv:.6e}, biased bound {bb:.6e}, ratio {v / f_inv:.5f}")
print(f"proportional noise {a}: Fisher {fisher_scaled:.4f}, mean part only {1 / a**2:.4f}")
print(f"logistic noise: least-squares variance / bound {logistic_ratio:.5f}")
print("success")
```

It prints:

```
film thickness 500.0 nm, film index 1.5, substrate 3.5
channels 41, wavelengths 400 to 800 nm
independent noise rms 0.002, common offset rms 0.002 (reflectance)
400 nm: R 0.19873, dR/dd 0.006003 /nm, dR/dn 1.90335
500 nm: R 0.30864, dR/dd 0.000000 /nm, dR/dn 0.00000
600 nm: R 0.04726, dR/dd -0.000000 /nm, dR/dn -0.27616
700 nm: R 0.27099, dR/dd -0.002220 /nm, dR/dn -0.77044
800 nm: R 0.27970, dR/dd 0.001715 /nm, dR/dn 0.54858
J^T J: dd 3.96116604e-04 /nm^2, dn 1.32897671e-01 /nm, nn 4.54327056e+01
u = J^T 1: d -9.08953530e-03 /nm, n -7.35204517e+00
Fisher: dd 98.537367 /nm^2, dn 32826.6399 /nm, nn 11036434.92
C optimal: dd 1.113335e+00 nm^2, dn -3.311490e-03 nm, nn 9.940265e-06
optimal weights: sd thickness 1.05515 nm, sd index 3.1528e-03
optimal weights: correlation -0.99543
sd thickness if index known 0.10074 nm, ratio 10.474
offset response g: thickness 1684.6167 nm, index -5.08959 per unit R
uniform weights, true: sd thickness 3.44883 nm, index 1.0409e-02
uniform weights, naive: sd thickness 1.04183 nm, index 3.0763e-03
simulated experiments 20000, in pairs of opposite noise
simulated, optimal: sd thickness 1.0536 nm, index 3.146e-03
simulated, uniform: sd thickness 3.4132 nm, index 1.031e-02
largest variance deviation from C, optimal, full noise: -0.0100
uniform, noise scale 1.0: deviation from C_W 0.1074, excess over linear response 0.10691
uniform, noise scale 0.4: deviation from C_W -0.0226, excess over linear response 0.01687
uniform, noise scale 0.2: deviation from C_W -0.0227, excess over linear response 0.00421
uniform, full noise, coordinates (n*d, n): excess 0.00370
first simulated fit: thickness 501.580 nm, index 1.49528
second-order bias: thickness -5.117e-03 nm, index 2.196e-05
bias from minimiser: thickness -5.117e-03 nm, index 2.196e-05
log channel, noise 0.3: bias 0.046028, variance 1.030431e-01
  inverse Fisher 9.000000e-02, biased bound 9.847569e-02, ratio 1.14492
log channel, noise 0.03: bias 0.000450, variance 9.012159e-04
  inverse Fisher 9.000000e-04, biased bound 9.008104e-04, ratio 1.00135
proportional noise 0.3: Fisher 13.1111, mean part only 11.1111
logistic noise: least-squares variance / bound 1.09662
success
```
